## What the independent-hole picture gets wrong

In an LVV Auger decay a valence electron fills a hole in the L shell and a second valence electron leaves. Two valence holes remain on one site. If they ignored each other, the line shape would be the one-hole density of states folded with itself, extending over twice the width of the band, and unfolding it would return the band.

For copper and zinc this procedure fails. Their main LVV lines are narrow, lie several eV from where the folded band would put them, and resemble the spectrum of a free ion. Unfolding them would yield a band that does not exist. What decides between the two behaviours is the repulsion $U$ of the two holes relative to the band; for repulsion on the emitting site alone, a critical value $U_c$, set by the one-hole density of states, marks where a discrete two-hole state appears. The ingredients are taken here in turn: filling, hopping and repulsion, band shape, and motion of the pair.

The model has one orbital per site, standing for the d shell. $U$ is the screened repulsion in one multiplet term. The decay is a second step after the core ionization, and matrix elements, lifetime and instrumental broadening are left out. The algebra is in atomic units, the numbers are in eV.

## Filling: why two holes are a two-body problem

Let $U$ act first on the emitting site 0 alone:

$$H=\sum_{ij\sigma}t_{ij}c^\dagger_{i\sigma}c_{j\sigma}+U n_{0\uparrow}n_{0\downarrow},\qquad t_{ij}=t_{ji}\ \text{real}.$$

Define hole operators $h^\dagger_{i\sigma}=c_{i\sigma}$ and hole numbers $m_{i\sigma}=1-n_{i\sigma}$. Anticommutation gives $c^\dagger_{i\sigma}c_{j\sigma}=\delta_{ij}-h^\dagger_{j\sigma}h_{i\sigma}$, and the repulsion becomes

$$U(1-m_{0\uparrow})(1-m_{0\downarrow})=U-U(m_{0\uparrow}+m_{0\downarrow})+Um_{0\uparrow}m_{0\downarrow}.$$

Hence, with $E_{\rm full}$ the energy of the filled band,

$$H=E_{\rm full}+\sum_{ij\sigma}T_{ij}h^\dagger_{i\sigma}h_{j\sigma}+Um_{0\uparrow}m_{0\downarrow},\qquad T_{ij}=-t_{ij}-U\delta_{i0}\delta_{j0}.$$

The repulsion keeps its sign. Its linear part is a mean-field shift that belongs to the one-hole energies. The density

$$\rho(\varepsilon)=\sum_k|\langle0|k\rangle|^2\delta(\varepsilon-\varepsilon_k),\qquad T|k\rangle=\varepsilon_k|k\rangle,$$

is therefore the one with a single hole present, as photoemission sees it. It has bottom $a_0$, top $b$, width $W=b-a_0$ and mean $\varepsilon_0$. Because $T_{00}$ contains $-U$, this density changes with $U$ unless the site level $t_{00}$ is adjusted to compensate. Below, $\rho$ is held fixed in this way whenever $U$ is varied.

A filled band contains no holes. The potential of the core hole cannot rearrange it either, because there is only one way to fill all its orbitals. The decay thus creates the state $|00\rangle$, with both holes on site 0, and nothing else is in motion. The final-state Hamiltonian is

$$H_2=H_0+U|00\rangle\langle00|,\qquad H_0=T\otimes1+1\otimes T.$$

The Auger electron has kinetic energy $E_{\rm core}-E$, where $E_{\rm core}$ is the energy of the core-hole state and $E$ that of the two holes, both measured from the filled band. Repulsion raises $E$ and slows the electron.

In an open band the reduction to a two-hole problem is lost, because the new holes meet those already there. A three-site chain shows the size of the effect. It has unit hopping and $U=4$ on an end site, whose level is set so that its one-hole energy matches the others. I compared the formula of the next section, fed with the true one-particle removal spectra, with the full many-electron resolvent at energies displaced by 0.5 from the real axis. For the filled chain they agree to rounding error. With four electrons out of six, the largest difference is 0.87 of the largest value of the true resolvent. What follows is therefore a result for filled bands.

## Hopping and repulsion together

Since $z-H_0=(z-H_2)+U|00\rangle\langle00|$, multiplying by $(z-H_0)^{-1}$ from the left and $(z-H_2)^{-1}$ from the right gives

$$\frac1{z-H_2}=\frac1{z-H_0}+\frac1{z-H_0}\,U|00\rangle\langle00|\,\frac1{z-H_2}.$$

The $|00\rangle$ diagonal element of this identity is $G=G_0+G_0UG$, so

$$G(z)=\frac{G_0(z)}{1-UG_0(z)},\qquad G_0(z)=\iint\frac{\rho(a)\rho(c)}{z-a-c}\,da\,dc.$$

The spectrum is $A(E)=-\mathrm{Im}\,G(E+i0)/\pi$. The continuum of two separate holes ends at $2b$. Above it,

$$G_0'(E)=-\iint\frac{\rho(a)\rho(c)}{(E-a-c)^2}\,da\,dc<0,$$

so $G_0$ falls steadily from its edge value $G_0(2b)$ to zero. A discrete state needs $G_0(E)=1/U$. There is one root above the continuum if $1/U<G_0(2b)$ and none otherwise:

$$\boxed{U>U_c,\qquad \frac1{U_c}=\iint\frac{\rho(a)\rho(c)}{2b-a-c}\,da\,dc}$$

Below the continuum $G_0<0$, so a repulsive $U$ gives no state there.

The weight $Z$ of the discrete line is the residue of $G$ at the root $E_p$. There $1-UG_0\approx-UG_0'(E_p)(z-E_p)$ and the numerator is $1/U$, hence

$$Z=-\frac1{U^2G_0'(E_p)}=\frac{dE_p}{dU}.$$

The last equality follows from differentiating $G_0(E_p)=1/U$ with respect to $U$ at fixed $\rho$.

## A band for which the integral can be done

Take the end site of a semi-infinite chain with hopping $t$ and site energy zero. Removing the end site leaves the same chain, so its one-hole Green function obeys $g=1/(x-t^2g)$, or $t^2g^2-xg+1=0$. The root that falls as $1/x$ is, with $R=2t$,

$$g(x)=\frac{2}{R^2}\left(x-\sqrt{x^2-R^2}\right),\qquad x\ge R.$$

Inside the band, $-\mathrm{Im}\,g/\pi$ gives a semi-ellipse of width $W=2R$:

$$\rho(\varepsilon)=\frac{2}{\pi R^2}\sqrt{R^2-\varepsilon^2}.$$

The integral over one hole energy in $G_0$ is $g$, so $G_0(E)=\int\rho(a)g(E-a)\,da$. Set $R=1$ and $E=2$. Because $(2-a)^2-1=(1-a)(3-a)$,

$$G_0(2)=2\int\rho(a)(2-a)\,da-\frac4\pi\int_{-1}^1(1-a)\sqrt{(1+a)(3-a)}\,da.$$

The first term is 4, since $\rho$ is normalized with zero mean. In the second put $u=1-a$:

$$\int_0^2u\sqrt{4-u^2}\,du=\left[-\tfrac13(4-u^2)^{3/2}\right]_0^2=\frac83.$$

Restoring $R$, we have $G_0(2R)=(4-32/3\pi)/R$, and with $R=W/2$

$$U_c=\frac{3\pi}{8(3\pi-8)}\,W\approx0.83\,W.$$

### The line does not start from zero weight

From $g'(x)=2(1-x/\sqrt{x^2-1})$ at $R=1$ we get $G_0'(2)=2(1-J)$, where the same substitution gives

$$J=\frac2\pi\int_0^2\frac{(2-u)(1+u)}{\sqrt{4-u^2}}\,du.$$

With $u=2\sin\varphi$ this is

$$J=\frac2\pi\int_0^{\pi/2}(2+2\sin\varphi-4\sin^2\varphi)\,d\varphi=\frac2\pi(\pi+2-\pi)=\frac4\pi.$$

The weight at threshold is therefore

$$Z_c=-\frac{G_0(2)^2}{G_0'(2)}=\frac{(4-32/3\pi)^2}{8/\pi-2}\approx0.67.$$

Away from the real axis $G(z)$ varies smoothly with $U$, so the spectrum averaged over a small energy window cannot jump. The two thirds of the weight found in the line just above $U_c$ must already be gathered near the edge just below $U_c$, as a narrow resonance inside the continuum. The value $U_c$ marks the birth of a discrete state, while the main peak begins to narrow earlier.

This depends on the band edge. Let $y$ be the distance below $2b$. If $\rho$ vanishes as a square root, the folded density varies as $\int_0^y\sqrt{s(y-s)}\,ds\propto y^2$, and $G_0'(2b)$, which is minus the integral of that density divided by $y^2$, is finite. If $\rho$ ends in a step, the folded density varies as $y$, the integral diverges logarithmically, and $Z$ starts from zero but rises very steeply just above $U_c$.

### Strong repulsion

Since $g\approx1/x+t^2/x^3$ at large $x$, the variance of $\rho$ is $t^2=W^2/16$. Two independent holes have twice that, so $G_0\approx1/E+W^2/(8E^3)$. Solving $G_0=1/U$ to leading order and using $Z=dE_p/dU$,

$$E_p\approx U+\frac{W^2}{8U},\qquad Z\approx1-\frac{W^2}{8U^2}.$$

The line approaches the energy $U$ of a pair on an isolated site and takes nearly all the weight. This is the atomic-like limit. Solving the pole equation numerically, $Z$ reaches 0.9 at $U\approx1.2W$.

## Band shape: how far the threshold can move

The function $1/x$ is convex for $x>0$, so its average is at least the inverse of the average of $x$. With $x=2b-a-c$, whose average is $2(b-\varepsilon_0)$,

$$\frac1{U_c}\ge\frac1{2(b-\varepsilon_0)}\quad\Rightarrow\quad U_c\le2(b-\varepsilon_0).$$

The physical reason is that $|00\rangle$ has mean energy $2\varepsilon_0+U$. Once this exceeds $2b$, the highest energy two separate holes can have, some state must lie above the continuum.

If the mean is at mid-band, the bound is $W$. For any shape $b-\varepsilon_0<W$, so $U>2W$ is sufficient, though it is not the threshold. Numerical quadrature of the edge integral gives:

- flat density: $U_c=0.72W$, bound $W$;
- density rising linearly from zero at the bottom to the top: $0.42W$, bound $0.67W$;
- density falling linearly to zero at the top: $1.22W$, bound $1.33W$.

One-hole weight near the top edge, where the split-off state forms, makes splitting easier. If $\rho$ diverges there as an inverse square root, the folded density is finite at $2b$, the edge integral diverges and $U_c=0$.

## Motion of the pair: repulsion on every site

In a crystal the holes repel wherever they meet. The interaction is then $U\sum_i|ii\rangle\langle ii|$, the mean-field shift is the same on all sites, and the total momentum $K$ is conserved. For each $K$ there is one combination of on-site pairs,

$$|K\rangle=N^{-1/2}\sum_ie^{iK\cdot R_i}|ii\rangle,$$

where $N$ is the number of sites and $R_i$ their positions. The interaction in that sector is $U|K\rangle\langle K|$, so the earlier argument applies with a $G_0$ and a threshold for each $K$. Moving one hole breaks the pair, so hopping does not connect $|ii\rangle$ with $|jj\rangle$ directly, and the mean energy of $|K\rangle$ is again $2\varepsilon_0+U$. Hence $U>2(b-\varepsilon_0)$ lifts one pair state for every $K$ above $2b$.

At smaller $U$ only some pair states need lie above $2b$. A ring shows this. Its one-hole energies are $(W/2)\cos k$, so the free pairs of momentum $K$ have energies $W\cos(K/2)\cos q$, and on a long ring $G_0=\frac1{2\pi}\int_0^{2\pi}dq/[E-W\cos(K/2)\cos q]=1/\sqrt{E^2-W^2\cos^2(K/2)}$. Every $K$ thus has a discrete pair state above its own continuum for any $U>0$, at $E_K=\sqrt{U^2+W^2\cos^2(K/2)}$, but it lies above the overall top $W$ only if $U>W|\sin(K/2)|$. On a ring of 12 sites, diagonalized numerically, 5 of the 12 pair states lie above $W$ at $U=0.5W$; two of them, $K=\pm\pi/3$, would sit exactly at $W$ on a long ring and are lifted to $1.0007W$ only by the finite size. At $U=1.1W$ all 12 do, at energies from $1.10W$ to $1.49W$ above twice the band centre. The threshold for clearing the top of the whole continuum becomes a range, here from 0 to $W$, and the line acquires a width from the motion of the pair.

## Weighing U against W

Take the semi-elliptic band with round parameters and $U$ on the emitting site. Pair energies count from twice the band centre, so the continuum ends at $W$. The thresholds are

$$U_c=0.827\times4=3.31\ \text{eV}\ (0.122\ \text{hartree}),\qquad U_c=0.827\times8\approx6.6\ \text{eV}\ (0.243\ \text{hartree})$$

for $W=4$ and 8 eV. The spectra come from numerical quadrature of $G_0$, and widths are full widths at half maximum.

| $W$ (eV) | $U$ (eV) | $U/W$ | Result |
|---|---|---|---|
| 8 | 2 | 0.25 | continuum, width 5.6 eV |
| 4 | 2 | 0.50 | continuum, width 0.9 eV |
| 4 | 2.8 | 0.70 | resonance at 3.68 eV, width 0.14 eV |
| 8 | 8 | 1.00 | line at 9.08 eV, weight 0.84 |
| 4 | 8 | 2.00 | line at 8.25 eV, weight 0.97 |

Without repulsion the widths would be 7.3 eV for $W=8$ eV and 3.6 eV for $W=4$ eV.

Start from the first row. Halving $W$ alone leaves $U=2$ eV below the threshold of 3.31 eV, so nothing splits off, but the main peak is already much narrower than the folded band. Raising $U$ alone to 8 eV passes the threshold of 6.6 eV and puts a line 1.1 eV above the continuum. Both changes together put it 4.3 eV above. For this last case the strong-repulsion formulas give $8+16/64=8.25$ eV and $1-16/512=0.97$, in agreement with the table.

Neither $U$ nor $W$ decides alone. For a given band shape, measuring all energies in units of $W$ leaves $U/W$ as the one parameter.

The third row shows the resonance expected below threshold. Its width of 0.14 eV could pass for an atomic line, although the model with $U$ on the emitting site alone has no discrete state here. A narrow peak by itself does not prove $U>U_c$; its position relative to $2b$ must also be known.

## Copper, zinc and the early metals

Copper and zinc have nearly filled d bands, so the two-hole argument applies approximately. It is not exact, because the d states hybridize with an open sp band, which the model leaves out. As rough sizes, the d band is 3 eV wide in copper and 1 eV in zinc, while the screened $U$ of the strongest term is about 8 eV and 10 eV. The ratios, near 3 and 10, exceed even the shape-independent sufficient value of 2. Within the model the pair must split off, and at such ratios the semi-elliptic band gives the line nearly all the weight. The holes stay together because two separate holes in the band cannot take up the energy $U$.

With $U$ on the emitting site alone, a filled band with $U$ below $U_c$ behaves in the opposite way: the holes separate into the continuum, and the spectrum approaches the self-convolution of the band as $U$ goes to zero. With $U$ on every site, part of the weight can stay in bound pairs. Early transition metals have d bands of roughly 6 eV or more and a screened $U$ of perhaps 2 eV. The ratio, about 1/3 or less, is below the one-site threshold of the semi-elliptic band. Their d bands are open, however, so the condition on $U/W$ is a guide for them and not a proof. A quantitative spectrum would need the holes already present and the response of the band to the core hole.

Numerical values quoted here were computed with a short program.
